# How an air gap lowers the capacitance between two conductors: a program that tests the result

```python
"""
Result under test: when relative permittivity k is replaced by 1 in a region G,
the capacitance of two conductors falls by
    C_old - C_new = eps0 (k - 1) / V^2 * integral over G of E_old . E_new,
both fields being taken at the same voltage V.
Symbols: eps0 vacuum permittivity, E_old and E_new fields before and after,
C capacitance (per length in two dimensions). Lengths in the comb model are in
nm, potentials in V, capacitances per length in aF/um.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

K_LOW, K_CAP = 2.7, 5.0
VOLT = 0.7
WIDTH, SPACE, HEIGHT, CAP = 20.0, 20.0, 40.0, 10.0
PITCH = WIDTH + SPACE
GAP = 12.0
PAD = 60.0
EPS = sc.epsilon_0 * 1e12          # aF/um


# ---------- round hole in a square plate-capacitor cell, harmonic series ----------
def round_hole(radius, k, terms=30):
    """Unit cell, unit voltage. Returns the drop of C/eps0 found from the plate
    flux, and the integral of E_old . E_new over the hole."""
    n = np.arange(1, 2 * terms, 2)
    scale = np.sqrt(0.5)
    grow, decay = (k + 1) / (2 * k), (k - 1) / (2 * k)

    def outside(z):
        z = z[:, None]
        up, down = (z / scale) ** n, (radius**2 / (z * scale)) ** n
        return grow * up + decay * down, n / z * (grow * up - decay * down)

    nodes, weights = np.polynomial.legendre.leggauss(100)
    s, w = (nodes + 1) / 4, weights / 4
    plate, side = 0.5 + 1j * s, s + 0.5j
    matrix = np.vstack([outside(plate)[0].real, -outside(side)[1].imag])
    target = np.concatenate([np.full(s.size, 0.5), np.zeros(s.size)])
    coef = np.linalg.lstsq(matrix, target, rcond=None)[0]
    c_new = 2 * k * np.sum(w * (outside(plate)[1].real @ coef))
    # inside the hole: polar quadrature of the field component along E_old
    r = radius * (nodes + 1) / 2
    wr = radius * weights / 2
    theta = 2 * np.pi * np.arange(128) / 128
    z = (r[:, None] * np.exp(1j * theta)).ravel()
    area = np.repeat(wr * r, 128) * 2 * np.pi / 128
    slope = (n / scale * (z[:, None] / scale) ** (n - 1)).real @ coef
    return k - c_new, np.sum(area * slope)


hole_drop, hole_integral = round_hole(0.3, K_LOW)
hole_error = abs(hole_drop / ((K_LOW - 1) * hole_integral) - 1)
assert hole_error < 1e-6
small_drop, _ = round_hole(0.05, K_LOW)
small_ratio = small_drop / ((K_LOW - 1) * np.pi * 0.05**2)
small_limit = 2 * K_LOW / (K_LOW + 1)
assert abs(small_ratio / small_limit - 1) < 0.01

# ---------- coaxial capacitor, inner layer emptied (eps0 = 1) ----------
r1, r2, r3 = 1.0, 2.0, 4.0


def coax_capacitance(k_inner):
    inverse = (quad(lambda r: 1 / (k_inner * r), r1, r2)[0]
               + quad(lambda r: 1 / (K_LOW * r), r2, r3)[0])
    return 2 * np.pi / inverse


def coax_integral(q_old, q_new):
    return quad(lambda r: q_old / (2 * np.pi * K_LOW * r)
                * q_new / (2 * np.pi * r) * 2 * np.pi * r, r1, r2)[0]


coax_old, coax_new = coax_capacitance(K_LOW), coax_capacitance(1.0)
same_volt = (K_LOW - 1) * coax_integral(coax_old, coax_new)
same_charge = (K_LOW - 1) * coax_integral(1.0, 1.0)
assert abs(coax_old - coax_new - same_volt) < 1e-10
assert abs(1 / coax_new - 1 / coax_old - same_charge) < 1e-10

# ---------- interleaved comb, bilinear finite elements on square cells ----------
STIFF = np.array([[4, -1, -2, -1], [-1, 4, -1, -2],
                  [-2, -1, 4, -1], [-1, -2, -1, 4]]) / 6


def comb(h, gap_k, pad=PAD, gap=GAP, skin_k=None, plates=False):
    """One spacing between line centres; plates adds floating metal levels."""
    x = h * np.arange(round(PITCH / h) + 1)
    y = -pad + h * np.arange(round((HEIGHT + CAP + 2 * pad) / h) + 1)
    xc, yc = np.meshgrid(x[:-1] + h / 2, y[:-1] + h / 2, indexing="ij")
    perm = np.full(xc.shape, K_LOW)
    perm[(yc > HEIGHT) & (yc < HEIGHT + CAP)] = K_CAP
    offset = np.abs(xc - PITCH / 2)
    if skin_k is not None:
        perm[(offset < gap / 2 + 2) & (yc > -2) & (yc < HEIGHT)] = skin_k
    region = (offset < gap / 2) & (yc > 0) & (yc < HEIGHT)
    perm[region] = gap_k
    number = np.arange(x.size * y.size).reshape(x.size, y.size)
    cells = np.stack([number[:-1, :-1], number[1:, :-1],
                      number[1:, 1:], number[:-1, 1:]], -1).reshape(-1, 4)
    data = perm.ravel()[:, None] * STIFF.ravel()
    matrix = coo_matrix((data.ravel(), (np.repeat(cells, 4, axis=1).ravel(),
                                        np.tile(cells, (1, 4)).ravel())),
                        shape=(number.size, number.size)).tocsr()
    xn, yn = np.meshgrid(x, y, indexing="ij")
    level = (yn > -1e-9) & (yn < HEIGHT + 1e-9)
    left = (level & (xn < WIDTH / 2 + 1e-9)).ravel()
    right = (level & (xn > PITCH - WIDTH / 2 - 1e-9)).ravel()
    metal = np.zeros(number.size, bool)
    if plates:
        metal = ((yn < y[0] + h / 2) | (yn > y[-1] - h / 2)).ravel()
    phi = np.zeros(number.size)
    phi[left] = VOLT
    phi[metal] = VOLT / 2
    fixed = left | right | metal
    free = np.flatnonzero(~fixed)
    load = -(matrix @ phi)[free]
    phi[free] = spsolve(matrix[free][:, free].tocsc(), load,
                        permc_spec="MMD_AT_PLUS_A")
    charge = matrix @ phi
    c = phi[cells]
    ex = -((c[:, 1] - c[:, 0]) + (c[:, 2] - c[:, 3])) / (2 * h)
    ey = -((c[:, 3] - c[:, 0]) + (c[:, 2] - c[:, 1])) / (2 * h)
    return SimpleNamespace(
        corners=c, perm=perm.ravel(), region=region.ravel(), h=h,
        cap=EPS * charge[left].sum() / VOLT, plate_charge=charge[metal].sum(),
        ex=10 * ex, size=10 * np.hypot(ex, ey),       # MV/cm
        xc=xc.ravel(), yc=yc.ravel())


def overlap(a, b, weight):
    """Integral of weight * E_a . E_b over the cell, in V^2."""
    return np.sum(weight * np.sum((a @ STIFF) * b, axis=1))


old, new = comb(0.5, K_LOW), comb(0.5, 1.0)
G = old.region.astype(float)
to_cap = EPS / VOLT**2
drop = old.cap - new.cap
dot_integral = overlap(old.corners, new.corners, G)
from_fields = to_cap * (K_LOW - 1) * dot_integral
assert abs(drop / from_fields - 1) < 1e-8

# charge on the line equals the flux through the middle of the spacing
middle = np.abs(new.xc - PITCH / 2 - new.h / 2) < 1e-6
flux_cap = EPS * np.sum(new.perm[middle] * new.ex[middle] / 10) * new.h / VOLT
assert abs(flux_cap / new.cap - 1) < 1e-8

# bounds from one field alone, and their exact remainders
lower = to_cap * (K_LOW - 1) * overlap(old.corners, old.corners, G)
upper = to_cap * (K_LOW - 1) * overlap(new.corners, new.corners, G)
change = new.corners - old.corners
rest_new = to_cap * overlap(change, change, new.perm)
rest_old = to_cap * overlap(change, change, old.perm)
assert 0 < lower < drop < upper
assert abs(lower + rest_new - drop) < 1e-7 * drop
assert abs(upper - rest_old - drop) < 1e-7 * drop

# integrating the small-change law over the permittivity of the region
coarse_old, coarse_new = comb(1.0, K_LOW), comb(1.0, 1.0)
points, weights = np.polynomial.legendre.leggauss(6)
path = 0.0
for p, w in zip(points, weights):
    state = comb(1.0, 1 + (K_LOW - 1) * (p + 1) / 2)
    path += (w * (K_LOW - 1) / 2 * to_cap
             * overlap(state.corners, state.corners, state.region))
coarse_drop = coarse_old.cap - coarse_new.cap
assert abs(path / coarse_drop - 1) < 1e-5

# floating neutral metal levels 40 nm below the lines and above the cap
plate_old = comb(0.5, K_LOW, pad=40.0, plates=True)
plate_new = comb(0.5, 1.0, pad=40.0, plates=True)
plate_dot = overlap(plate_old.corners, plate_new.corners, plate_old.region)
plate_drop = plate_old.cap - plate_new.cap
assert abs(plate_new.plate_charge) < 1e-8
assert abs(plate_drop / (to_cap * (K_LOW - 1) * plate_dot) - 1) < 1e-8

# numerical errors: mesh and distance of the outer boundary
fine_old, fine_new = comb(0.25, K_LOW), comb(0.25, 1.0)
fine_drop = fine_old.cap - fine_new.cap
assert abs(fine_drop / drop - 1) < 0.02
assert abs(fine_new.cap / new.cap - 1) < 0.02
box_shift = comb(1.0, 1.0, pad=100.0).cap / coarse_new.cap - 1
assert abs(box_shift) < 1e-3

# parallel-plate estimate: layers in series, no fringe
series = GAP + (SPACE - GAP) / K_LOW
plate_e_old, plate_e_new = 10 * VOLT / SPACE, 10 * VOLT / series
estimate = EPS * (K_LOW - 1) * GAP * HEIGHT / (SPACE * series)
assert abs(estimate / drop - 1) < 0.3

# ---------- sizes of what the model leaves out ----------
SKIN_K = 4.0
skin_shift = comb(0.5, 1.0, skin_k=SKIN_K).cap / new.cap - 1
narrow_shift = comb(0.5, 1.0, gap=GAP - 2).cap / new.cap - 1
level_shift = plate_new.cap / new.cap - 1
AIR_EXCESS = 6e-4
air_shift = AIR_EXCESS * upper / (K_LOW - 1) / new.cap
density = 4 / (0.36e-9) ** 3       # copper: four conduction electrons per cubic cell
fermi = sc.hbar**2 * (3 * np.pi**2 * density) ** (2 / 3) / (2 * sc.m_e)
screening = np.sqrt(2 * sc.epsilon_0 * fermi / (3 * density * sc.e**2)) * 1e9
screen_shift = -2 * screening / (series + 2 * screening)
TEMPERATURE, MOLECULE = 300.0, 0.37e-9
free_path = (sc.k * TEMPERATURE
             / (np.sqrt(2) * np.pi * MOLECULE**2 * sc.atm)) * 1e9
air_peak = new.size[new.region].max()
WORK = 4.5
emission = (4 * np.sqrt(2 * sc.m_e) * (WORK * sc.e) ** 1.5
            / (3 * sc.hbar * sc.e * air_peak * 1e8))
STRENGTH = 4.0
solid_peak = new.size[~new.region].max()
wall = ((np.abs(new.xc - PITCH / 2) > GAP / 2)
        & (np.abs(new.xc - PITCH / 2) < SPACE / 2)
        & (new.yc > 0) & (new.yc < HEIGHT))
assert free_path > GAP and emission > 100 and solid_peak < STRENGTH

print("ROUND HOLE, radius 0.3 of cell side, k =", K_LOW)
print(f"drop of C/eps0 from plate flux: {hole_drop:.8f}")
print(f"(k-1) x field integral:         {(K_LOW - 1) * hole_integral:.8f}")
print(f"relative difference: {hole_error:.1e}")
print(f"radius 0.05: drop / old-field estimate = {small_ratio:.4f}")
print(f"small-hole limit 2k/(k+1) = {small_limit:.4f}")
print("COAX, radii 1, 2, 4, inner layer emptied, eps0 = 1")
print(f"C old {coax_old:.6f}, C new {coax_new:.6f}")
print(f"drop {coax_old - coax_new:.6f}, from fields {same_volt:.6f}")
print(f"rise of 1/C {1 / coax_new - 1 / coax_old:.6f}, "
      f"from fields at unit charge {same_charge:.6f}")
print("COMB, inputs")
print(f"line width {WIDTH:.0f} nm, spacing {SPACE:.0f} nm, height {HEIGHT:.0f} nm")
print(f"low-k {K_LOW}, cap layer k {K_CAP}, thickness {CAP:.0f} nm")
print(f"air gap {GAP:.0f} nm x {HEIGHT:.0f} nm, voltage {VOLT} V")
print(f"eps0 = {EPS:.4f} aF/um, cell size {old.h} nm, margin {PAD:.0f} nm")
print("COMB, results per spacing")
print(f"C old {old.cap:.3f} aF/um, C new {new.cap:.3f} aF/um")
print(f"drop {drop:.3f} aF/um = {100 * drop / old.cap:.1f} % of C old")
print(f"integral of E_old.E_new over gap: {dot_integral:.5f} V^2")
print(f"drop from field integral: {from_fields:.3f} aF/um")
print(f"old field alone (lower bound): {lower:.3f} aF/um")
print(f"new field alone (upper bound): {upper:.3f} aF/um")
print(f"remainders: {rest_new:.3f} (new eps), {rest_old:.3f} (old eps) aF/um")
print(f"mean Ex in gap: old {old.ex[old.region].mean():.3f}, "
      f"new {new.ex[new.region].mean():.3f} MV/cm")
print(f"mean Ex in side walls, new: {new.ex[wall].mean():.3f} MV/cm")
print(f"plate estimate: fields {plate_e_old:.3f}, {plate_e_new:.3f} MV/cm")
print(f"plate estimate of drop: {estimate:.3f} aF/um "
      f"({100 * (estimate / drop - 1):+.1f} %)")
print(f"1 nm cells: drop {coarse_drop:.4f}, "
      f"integral over k {path:.4f} aF/um")
print(f"0.25 nm cells: C old {fine_old.cap:.3f}, C new {fine_new.cap:.3f}, "
      f"drop {fine_drop:.3f} aF/um")
print(f"margin 100 nm instead of 60 nm: C new {100 * box_shift:+.4f} %")
print("LEFT OUT, change of C new")
print(f"2 nm damaged skin, k {SKIN_K}: {100 * skin_shift:+.2f} %")
print(f"gap 2 nm narrower: {100 * narrow_shift:+.2f} %")
print(f"floating metal levels at 40 nm: {100 * level_shift:+.2f} %")
print(f"drop with these levels: {plate_drop:.3f} aF/um")
print(f"layers in series only (not C new), model metal whose electrons stop sharply at its surface (a real surface can reverse the sign), screening length {screening:.4f} nm: {100 * screen_shift:+.2f} %")
print(f"real air, k-1 about {AIR_EXCESS:.0e}: {100 * air_shift:+.4f} %")
print("LEFT OUT, breakdown and emission")
print(f"gas free path {free_path:.0f} nm at {TEMPERATURE:.0f} K, 1 atm")
print(f"largest cell field in air {air_peak:.2f} MV/cm")
print(f"emission exponent {emission:.0f} at work function {WORK} eV")
print(f"largest cell field in solid {solid_peak:.2f} MV/cm, "
      f"rough strength {STRENGTH:.0f} MV/cm")
print("no test failed")
```

Running it gives:

```
ROUND HOLE, radius 0.3 of cell side, k = 2.7
drop of C/eps0 from plate flux: 0.62108137
(k-1) x field integral:         0.62108137
relative difference: 6.4e-15
radius 0.05: drop / old-field estimate = 1.4542
small-hole limit 2k/(k+1) = 1.4595
COAX, radii 1, 2, 4, inner layer emptied, eps0 = 1
C old 12.237372, C new 6.614796
drop 5.622577, from fields 5.622577
rise of 1/C 0.069459, from fields at unit charge 0.069459
COMB, inputs
line width 20 nm, spacing 20 nm, height 40 nm
low-k 2.7, cap layer k 5.0, thickness 10 nm
air gap 12 nm x 40 nm, voltage 0.7 V
eps0 = 8.8542 aF/um, cell size 0.5 nm, margin 60 nm
COMB, results per spacing
C old 80.872 aF/um, C new 58.150 aF/um
drop 22.722 aF/um = 28.1 % of C old
integral of E_old.E_new over gap: 0.73969 V^2
drop from field integral: 22.722 aF/um
old field alone (lower bound): 17.172 aF/um
new field alone (upper bound): 30.200 aF/um
remainders: 5.550 (new eps), 7.478 (old eps) aF/um
mean Ex in gap: old 0.340, new 0.448 MV/cm
mean Ex in side walls, new: 0.202 MV/cm
plate estimate: fields 0.350, 0.468 MV/cm
plate estimate of drop: 24.143 aF/um (+6.3 %)
1 nm cells: drop 22.7297, integral over k 22.7297 aF/um
0.25 nm cells: C old 80.822, C new 58.104, drop 22.718 aF/um
margin 100 nm instead of 60 nm: C new +0.0043 %
LEFT OUT, change of C new
2 nm damaged skin, k 4.0: +3.35 %
gap 2 nm narrower: +4.12 %
floating metal levels at 40 nm: +0.11 %
drop with these levels: 22.721 aF/um
layers in series only (not C new), model metal whose electrons stop sharply at its surface (a real surface can reverse the sign), screening length 0.0552 nm: -0.73 %
real air, k-1 about 6e-04: +0.0183 %
LEFT OUT, breakdown and emission
gas free path 67 nm at 300 K, 1 atm
largest cell field in air 0.55 MV/cm
emission exponent 1185 at work function 4.5 eV
largest cell field in solid 0.75 MV/cm, rough strength 4 MV/cm
no test failed
```
